Dear Hanna,

A flat front growing from your indium-doped GaAs melt has no supercooled liquid ahead of it exactly when

$$\frac{G_l}{v}\;\ge\;\frac{|m|\,C_s\,(1-k_0)}{k_0 D},\qquad C_s=k_{\rm eff}C_l ,\qquad (1)$$

and stirring enters through $k_{\rm eff}$. I derive this twice: first from the solute profile in a stagnant film, then from the path the melt takes through the phase diagram, with no film at all.

## Conventions

I treat the melt as GaAs with a little dissolved InAs. $C$ is the mole fraction of InAs, and solid and melt have equal molar density. The coordinate $z$ starts at the front and points into the melt. It moves with the front, so the melt drifts towards $z=0$ at the growth speed $v>0$.

- $C_l$ is the composition of the stirred bulk melt, $C_i$ that of the melt touching the front, and $C_s$ that of the crystal being formed.
- $k_0=C_s/C_i$ is the equilibrium segregation coefficient, with $0<k_0<1$.
- The liquidus is the straight line $T_L=T_m-|m|C$, so its slope $m$ is negative.
- $D$ is the diffusion coefficient of the solute in the melt, and $G_l=dT/dz>0$ is the temperature gradient in the melt at the front.

The front sits at the liquidus temperature of the melt touching it, $T(0)=T_L(C_i)$. Melt is supercooled where $S(z)=T_L(C(z))-T(z)$ is positive. Thus $S(0)=0$, and "free of supercooling" means $S(z)\le 0$ for every $z>0$.

## First derivation: the profile in a stagnant film

Let stirring keep the melt uniform at $C_l$ beyond a distance $\delta$, and let diffusion and the drift alone carry solute for $0<z<\delta$. In the steady state

$$D\,C''+v\,C'=0 ,\qquad C(z)=A+B\,e^{-vz/D}.$$

Two conditions fix $A$ and $B$. At the front, the solute that the crystal refuses must diffuse away:

$$v\,(C_i-C_s)=-D\,C'(0)=vB .$$

Hence $B=C_i-C_s$, and since $A+B=C_i$, also $A=C_s$. With $C_i=C_s/k_0$,

$$C(z)=C_s\left[1+\frac{1-k_0}{k_0}\,e^{-vz/D}\right].$$

At the outer edge $C(\delta)=C_l$, which gives the effective segregation coefficient

$$k_{\rm eff}=\frac{C_s}{C_l}=\frac{k_0}{k_0+(1-k_0)\,e^{-v\delta/D}} .\qquad (2)$$

Now take the temperature in the film as linear, $T=T(0)+G_l z$. Then

$$S(z)=|m|\,(C_i-C_s)\left(1-e^{-vz/D}\right)-G_l z ,$$

$$S'(0)=\frac{|m|\,v\,(C_i-C_s)}{D}-G_l ,\qquad S''(z)=-\frac{|m|\,v^2(C_i-C_s)}{D^2}\,e^{-vz/D}<0 .$$

Because $S$ is concave and starts from zero, it lies below its tangent: $S(z)\le S'(0)\,z$. If $S'(0)\le 0$, no point of the film is supercooled. Beyond the film $T_L$ is constant, and if the temperature there does not fall below $T(\delta)$, then $S(z)\le S(\delta)\le 0$ as well. If instead $S'(0)>0$, the melt just ahead of the front is supercooled. The condition is therefore $S'(0)\le 0$, necessary and sufficient. Inserting $C_i-C_s=C_s(1-k_0)/k_0$ turns it into (1).

## Second derivation: the path through the phase diagram

Here I drop the film and the linear temperature. Let stirring add an eddy diffusivity $\varepsilon(z)\ge 0$ that is continuous, vanishes at the front, and acts equally on solute and heat:

$$D_e(z)=D+\varepsilon(z),\qquad \kappa_e(z)=\kappa+\varepsilon(z),$$

where $\kappa$ is the thermal diffusivity of the melt and $\kappa\ge D$.

**Solute.** Draw a box from just inside the crystal to a plane at $z$. Crystal leaves it carrying $vC_s$, and the melt side supplies $vC+D_eC'$. In the steady state these are equal:

$$D_e\,C'=-v\,(C-C_s).\qquad (3)$$

The difference $C-C_s$ starts positive and decays without changing sign, so $C$ falls steadily away from the front. Write $j=D_e|C'|=v(C-C_s)$. Differentiating gives $j'=vC'=-vj/D_e$.

**Heat.** With no heat source in the melt, $(\kappa_eT')'+vT'=0$. For $g=\kappa_eT'$ this reads $g'=-vg/\kappa_e$, so $g$ keeps its positive sign and $T$ rises steadily.

**Path.** Going outward from the front, the melt traces a curve in the composition–temperature plane. It starts on the liquidus at $(C_i,T(0))$ and runs towards smaller $C$ and higher $T$. Its temperature gain per unit loss of solute is

$$R(z)=-\frac{dT}{dC}=\frac{T'}{|C'|}=\frac{g}{j}\,\frac{D_e}{\kappa_e}.$$

Neither factor drops below its value at the front. For the first,

$$\frac{d}{dz}\ln\frac{g}{j}=v\left(\frac1{D_e}-\frac1{\kappa_e}\right)\ge 0 ,$$

since $\kappa_e\ge D_e$. For the second, $\kappa(D+\varepsilon)-D(\kappa+\varepsilon)=\varepsilon(\kappa-D)\ge0$, which means $D_e/\kappa_e\ge D/\kappa$. Therefore, using (3) at the front,

$$R(z)\ge R(0)=\frac{G_l\,D}{v\,(C_i-C_s)} .$$

Over the same loss of solute the liquidus climbs by $|m|$ per unit. If $R(0)\ge|m|$, the path climbs at least as fast as the liquidus everywhere and never passes below it. If $R(0)<|m|$, continuity of $R$ puts the first stretch of the path below the liquidus, and that melt is supercooled. So the criterion is

$$\frac{G_l\,D}{v\,(C_i-C_s)}\ge|m| ,$$

which is (1) again, once $C_i-C_s=C_s(1-k_0)/k_0$ is inserted.

**Effective segregation.** Integrating (3) from the front to the bulk gives

$$C_l-C_s=(C_i-C_s)\,e^{-v\delta_e/D},\qquad \delta_e=\int_0^\infty\frac{D}{D_e(z)}\,dz .$$

Solved for $C_s/C_l$, this is (2) with $\delta$ replaced by $\delta_e$. For example, $\varepsilon=D\,z^2/\ell^2$ gives $\delta_e=\pi\ell/2$.

## The two limits

With (2), the criterion in terms of the bulk melt is

$$\frac{G_l}{v}\ge\frac{|m|\,C_l\,(1-k_0)}{D\left[k_0+(1-k_0)e^{-v\delta/D}\right]} .\qquad (4)$$

- **No stirring**, $v\delta/D\to\infty$: $k_{\rm eff}\to1$. With the far melt at $C_l=C_0$, the right side becomes $|m|C_0(1-k_0)/(k_0D)$, the Tiller form.
- **Strong stirring**, $v\delta/D\to0$: $k_{\rm eff}\to k_0$, and the right side becomes $|m|C_l(1-k_0)/D$.

At equal $C_l$ and $v$, stirring lowers the required gradient by the factor $k_{\rm eff}$ relative to the unstirred melt.

## Numbers for a model melt

The material parameters and the film thickness below are assumed, so the results belong to the model. The last three input rows are the chosen growth conditions.

| Quantity | Value |
|---|---|
| $k_0$ (assumed) | 0.1 |
| $\lvert m\rvert$ (assumed) | 400 K per unit mole fraction |
| $D$ (assumed) | 0.01 mm²/s |
| $\kappa$ (assumed) | 5 mm²/s |
| $\delta$ (assumed) | 1 mm |
| $v$ | 0.002 mm/s |
| $C_l$ | 0.03 |
| $G_l$ | 5 K/mm |

These give $v\delta/D=$ 0.200, $k_{\rm eff}=$ 0.119 and $C_s=$ 0.00358. The smallest gradient that keeps the melt free of supercooling is then:

| Melt | Required $G_l$ (K/mm) |
|---|---|
| no stirring, $C_0=C_l$ | 21.6 |
| film of thickness $\delta$ | 2.58 |
| strong-stirring limit | 2.16 |

The chosen gradient suffices for the stirred model melt and fails for the unstirred one.

You can also read (4) as a speed limit. Multiply it by $v$: the right side then rises with $v$, because its numerator grows while its denominator shrinks. One speed therefore marks the boundary. At the chosen gradient and with $\delta$ held fixed, it is 0.00342 mm/s.

The two transport models can be compared at the threshold gradient of the film row. At $z=\delta$ the film model leaves the melt 0.242 K above its liquidus. The eddy model with $\varepsilon=Dz^2/\ell^2$, and $\ell$ chosen so that $\delta_e=\delta$, leaves it 1.03 K above. The margins differ, but the threshold is the same, because it is set at the front, where both models have the same diffusivity $D$.

## What each route assumes

**Both routes** take:

- a flat front at constant $v$, with steady transport in one dimension and constant $C_l$;
- local equilibrium at the front, with constant $k_0<1$ and a straight, falling liquidus;
- no diffusion in the crystal, and equal molar densities of crystal and melt.

**The first route** adds a sharp film edge with fully mixed melt beyond it, a linear temperature within the film, and a temperature beyond the film that stays at or above $T(\delta)$. It needs no relation between $\kappa$ and $D$.

**The second route** adds an eddy diffusivity that is the same for heat and solute and vanishes at the front, a constant $\kappa\ge D$, and no heat source in the melt. It needs neither a film edge nor a linear temperature. For its form of (2), the integral for $\delta_e$ must converge.

Neither route follows a disturbance of the front's shape. Inequality (1) therefore tells you whether supercooled melt exists ahead of a flat front; how fast a ripple would grow or decay is a separate calculation.

Yours,
Martin